**Dopant wells, state filling and Coulomb overlap in hopping mobility**

The program computes the zero-field mobility \(\mu\) of interacting carriers on a cubic lattice with dopant density \(N\), relative to the ion-free value \(\mu_0\). For isolated wells it asserts that an explicit partition sum agrees within 2% with \(\theta^2/(1-\theta)=K/N\), where \(\theta\) is the free fraction and \(K\) the ionization density. It also asserts that the linear-response mobility agrees with a steady state driven by a small field. In two-ion cells it asserts that mobility falls with doping when the wells have no tails and rises with full Coulomb forces; the output shows a ninefold fall and an eighteenfold rise for eight times the doping. The lowering of the activation energy is expressed as \(Ae^2N^{1/3}/\varepsilon\), and the cells give \(A\) between 2.08 and 2.14. With this lowering inserted in the ionization balance, a numerical search places the minimum of the resulting curve at \((3/Ar_c)^3=6.9\times10^{17}\) cm⁻³, where \(r_c\) is the Onsager radius; this confirms the formula for that curve only. In cells with sixteen carriers the mobility is several times lower than the curve gives, so the formula does not locate the minimum of a large sample. A disordered resistor network agrees with the law for filling of a Gaussian host within the asserted 30%. The effects of random ion positions, site disorder, a three-ion cell and an applied field are printed as estimates and are not asserted.

## Verification by program

```python
"""Hopping mobility of a doped organic semiconductor.
Result under test: isolated dopant wells reduce mobility by the free fraction
theta, theta^2/(1-theta)=K/N, K=(Nt/g)exp(-Eb/kT); overlapping Coulomb tails
reverse the trend. If they lowered Eb in K by A e^2 N^(1/3)/eps at constant A,
the minimum would be N=(3/(A rc))^3, with rc=e^2/(eps kT).
N: ion density = carrier density; Nt: site density; g=6 sites round an ion;
Eb=e^2/(eps a); a: lattice spacing. Internal units: length a, energy kT,
hop attempt rate 1. D is the collective diffusion coefficient per carrier;
mobility is e D/kT. Each ion replaces one lattice site.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.special import erfc, gammaln, expit

spacing_nm, eps, temperature = 1.0, 3.5, 300.0
sigma_eV, attempt_rate = 0.075, 1e11
kT = const.k * temperature / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
binding_eV = coulomb / (eps * spacing_nm)
x = binding_eV / kT          # binding in kT, also Onsager radius in a
s = sigma_eV / kT
Nt = 1e21 / spacing_nm**3    # cm^-3
g = 6


def coordinates(box):
    return np.indices(box).reshape(3, -1).T


def offset_index(box, i, j):
    c = coordinates(box)
    d = (c[i] - c[j]) % np.array(box)
    return (d[..., 0] * box[1] + d[..., 1]) * box[2] + d[..., 2]


def periodic_coulomb(box, split=3.0):
    """Zero-average periodic potential of a unit charge (Ewald sum)."""
    size = np.array(box, float)
    r = (coordinates(box) + size / 2) % size - size / 2
    alpha = split / size.min()
    images = np.array(list(product((-1, 0, 1), repeat=3))) * size
    dist = np.linalg.norm(r[:, None, :] + images[None], axis=2)
    dist[dist == 0] = np.inf      # self term is never used
    real = np.sum(erfc(alpha * dist) / dist, axis=1)
    n = np.array([v for v in product(range(-8, 9), repeat=3) if any(v)])
    k = 2 * np.pi * n / size
    k2 = np.sum(k * k, axis=1)
    weight = 4 * np.pi / size.prod() * np.exp(-k2 / (4 * alpha**2)) / k2
    return real + np.cos(r @ k.T) @ weight - np.pi / (size.prod() * alpha**2)


def make_states(box, ions, carriers):
    blocked = set(ions)
    allowed = [i for i in range(int(np.prod(box))) if i not in blocked]
    return np.array(list(combinations(allowed, carriers)), dtype=np.int64)


def make_bonds(box, states):
    """Every allowed positive-direction hop, hence every bond once."""
    total, carriers = int(np.prod(box)), states.shape[1]
    base = total ** np.arange(carriers - 1, -1, -1, dtype=np.int64)
    keys = states @ base
    c = coordinates(box)
    starts, ends, steps = [], [], []
    for axis in range(3):
        if box[axis] < 3:
            continue
        moved = c.copy()
        moved[:, axis] = (moved[:, axis] + 1) % box[axis]
        neighbour = np.ravel_multi_index(moved.T, box)
        for carrier in range(carriers):
            new = states.copy()
            new[:, carrier] = neighbour[new[:, carrier]]
            new.sort(axis=1)
            new_key = new @ base
            target = np.minimum(np.searchsorted(keys, new_key), len(keys) - 1)
            start = np.flatnonzero(keys[target] == new_key)
            starts.append(start)
            ends.append(target[start])
            steps.append(np.full(len(start), float(axis == 0)))
    return np.concatenate(starts), np.concatenate(ends), np.concatenate(steps)


def network_response(size, a, b, w, dx):
    """Minimum of sum w(dx+phi_b-phi_a)^2 by scaled conjugate gradients."""
    diag = np.bincount(a, w, size) + np.bincount(b, w, size)
    assert diag.min() > 0
    scale = 1 / np.sqrt(diag)
    value = w * scale[a] * scale[b]
    link = coo_matrix((np.r_[value, value], (np.r_[a, b], np.r_[b, a])),
                      shape=(size, size)).tocsr()
    rhs = scale * (np.bincount(a, w * dx, size) - np.bincount(b, w * dx, size))
    y, res = np.zeros(size), rhs.copy()
    direction, norm = res.copy(), res @ res
    goal = 1e-14 * norm
    for _ in range(5000):
        if norm <= goal:
            break
        image = direction - link @ direction
        step = norm / (direction @ image)
        y += step * direction
        res -= step * image
        new_norm = res @ res
        direction = res + new_norm / norm * direction
        norm = new_norm
    assert norm <= goal, "linear solver did not converge"
    phi = scale * y
    return np.sum(w * (dx + phi[b] - phi[a])**2)


def diffusion(box, states, energy):
    a, b, dx = make_bonds(box, states)
    energy = energy - energy.min()
    w = np.exp(-np.maximum(energy[a], energy[b]))
    response = network_response(len(states), a, b, w, dx)
    return response / (np.exp(-energy).sum() * states.shape[1])


def coulomb_energy(box, ions, states):
    table = periodic_coulomb(box)
    energy = np.zeros(len(states))
    for k in range(states.shape[1]):
        for ion in ions:
            energy -= x * table[offset_index(box, states[:, k], ion)]
        for m in range(k):
            energy += x * table[offset_index(box, states[:, k], states[:, m])]
    return energy


def tailless_energy(box, ions, states):
    """Each ion gives -x once if at least one adjacent site is occupied."""
    size, c = np.array(box), coordinates(box)
    energy = np.zeros(len(states))
    for ion in ions:
        d = (c - c[ion] + size // 2) % size - size // 2
        near = np.sum(d * d, axis=1) == 1
        energy -= x * near[states].any(axis=1)
    return energy


# Periodic Coulomb sum must not depend on its numerical splitting.
assert np.allclose(periodic_coulomb((6, 6, 6))[1:],
                   periodic_coulomb((6, 6, 6), 3.6)[1:], atol=1e-6)

# Linear response against the steady state driven by a real small field.
rng = np.random.default_rng(4)
small_box = (5, 3, 1)
small_states = make_states(small_box, [], 2)
small_energy = rng.normal(0, 1.0, len(small_states))
a, b, dx = make_bonds(small_box, small_states)
w = np.exp(-np.maximum(small_energy[a], small_energy[b]))


def driven_velocity(field):
    forward = w * np.exp(small_energy[a] + field * dx / 2)
    backward = w * np.exp(small_energy[b] - field * dx / 2)
    m = np.zeros((len(small_states),) * 2)
    np.add.at(m, (b, a), forward)
    np.add.at(m, (a, a), -forward)
    np.add.at(m, (a, b), backward)
    np.add.at(m, (b, b), -backward)
    m[-1] = 1
    rhs = np.zeros(len(m))
    rhs[-1] = 1
    prob = np.linalg.solve(m, rhs)
    return np.sum(dx * (forward * prob[a] - backward * prob[b])) / 2


driven = (driven_velocity(1e-3) - driven_velocity(-1e-3)) / 2e-3
linear = diffusion(small_box, small_states, small_energy)
assert abs(driven / linear - 1) < 1e-4

# Interacting cells: two ions and two carriers, with and without tails.
full, tailless, density, A = {}, {}, {}, {}
for L in (8, 6, 4):
    box = (L, L, L)
    ions = [0, int(np.ravel_multi_index((L // 2,) * 3, box))]
    states = make_states(box, ions, 2)
    full[L] = diffusion(box, states, coulomb_energy(box, ions, states))
    tailless[L] = diffusion(box, states, tailless_energy(box, ions, states))
    density[L] = 2 / L**3
    A[L] = np.log(full[L] / tailless[L]) / (x * density[L]**(1 / 3))
free_estimate = (8**3 - 2) * np.exp(-x) / g
assert abs(tailless[8] / free_estimate - 1) < 0.2   # blocked sites, exchange
assert tailless[4] < tailless[8]                  # traps alone: falls
assert full[4] > 2 * full[8]                      # overlap: rises
assert full[4] < 1                               # still below ion-free host
assert all(0.5 < value < 4 for value in A.values())


def exact_free_fraction(n_density, depth, ions=20000):
    """Partition sum: each well holds at most one carrier; free gas dilute."""
    bound = np.arange(ions + 1)
    free = ions - bound
    logs = (gammaln(ions + 1) - gammaln(bound + 1) - 2 * gammaln(free + 1)
            + bound * (np.log(g) + depth) + free * np.log(ions / n_density))
    weight = np.exp(logs - logs.max())
    return np.sum(weight * free) / weight.sum() / ions


def law_free_fraction(ratio):
    return 2 * ratio / (ratio + np.sqrt(ratio * ratio + 4 * ratio))


K = np.exp(-x) / g
test_density = 1e-4
theta_sum = exact_free_fraction(test_density, x)
theta_law = law_free_fraction(K / test_density)
theta_unlimited = 1 / (1 + test_density / K)
assert abs(theta_sum / theta_law - 1) < 0.02
assert theta_sum > theta_unlimited

# Minimum located from the partition sum, not from its stationary condition.
A_used = A[8]
n_min = (3 / (A_used * x))**3
found = minimize_scalar(
    lambda q: np.log(exact_free_fraction(10**q, x - A_used * x * 10**(q / 3))),
    bounds=(-6, -1), method="bounded", options={"xatol": 1e-6})
assert abs(10**found.x / n_min - 1) < 0.03


def theta_curve(n):
    return law_free_fraction(K * np.exp(A_used * x * n**(1 / 3)) / n)


assert theta_curve(n_min / 100) > theta_curve(n_min) < theta_curve(0.03)


# Filling of a Gaussian host, tested on a mean-field resistor network.
def fermi_level(p):
    def excess(mu):
        return quad(lambda z: np.exp(-z*z/2) / np.sqrt(2*np.pi)
                    * expit(mu - s*z), -9, 9, limit=200, epsabs=1e-12)[0] - p
    return brentq(excess, -40, 10)


def filling_factor(p):
    return np.exp(fermi_level(p) + s * s / 2) / p


host_box = (16, 16, 16)
host_states = make_states(host_box, [], 1)
host_energy = rng.normal(0, s, len(host_states))
a, b, dx = make_bonds(host_box, host_states)


def host_mobility(p):
    mu = fermi_level(p)
    fa, fb = expit(mu - host_energy[a]), expit(mu - host_energy[b])
    rate = np.exp(-np.maximum(host_energy[b] - host_energy[a], 0))
    return network_response(len(host_states), a, b,
                            fa * (1 - fb) * rate, dx) / p


network_gain = host_mobility(0.03) / host_mobility(1e-4)
law_gain = filling_factor(0.03) / filling_factor(1e-4)
assert network_gain > 1
assert abs(network_gain / law_gain - 1) < 0.3   # blocking of filled sites

# Sizes of omitted effects: ion positions, site disorder, and cell size.
random_ions, disordered = {}, {}
for L in (6, 4):
    box = (L, L, L)
    c = coordinates(box)
    d = (c + L // 2) % L - L // 2
    choices = np.flatnonzero(np.sum(d * d, axis=1) >= 4)
    logs_random, logs_disorder = [], []
    for seed in range(5):
        sample = np.random.default_rng(seed)
        ions = [0, int(sample.choice(choices))]
        states = make_states(box, ions, 2)
        logs_random.append(np.log(diffusion(
            box, states, coulomb_energy(box, ions, states))))
        ions = [0, int(np.ravel_multi_index((L // 2,) * 3, box))]
        states = make_states(box, ions, 2)
        site_energy = sample.normal(0, s, L**3)
        energy = coulomb_energy(box, ions, states)
        energy += site_energy[states].sum(axis=1)
        logs_disorder.append(np.log(diffusion(box, states, energy)))
    random_ions[L] = np.exp(np.mean(logs_random))
    disordered[L] = np.exp(np.mean(logs_disorder))
box = (4, 4, 6)
ions = [int(np.ravel_multi_index(v, box))
        for v in ((0, 0, 0), (2, 2, 2), (0, 2, 4))]
states = make_states(box, ions, 3)
three_ion = diffusion(box, states, coulomb_energy(box, ions, states))
field = 0.01                                      # MV/cm
field_lowering = 2 * np.sqrt(coulomb * field * 0.1 / eps)

mu0 = attempt_rate * (spacing_nm * 1e-7)**2 / kT
print(f"spacing {spacing_nm:.1f} nm; eps {eps:.1f}; T {temperature:.0f} K")
print(f"site density {Nt:.2e} cm^-3; attempt rate {attempt_rate:.1e} s^-1")
print(f"kT {kT:.5f} eV; host disorder {sigma_eV:.3f} eV = {s:.3f} kT")
print(f"binding energy {binding_eV:.4f} eV = {x:.3f} kT")
print(f"Onsager radius {x*spacing_nm:.2f} nm")
print(f"ion-free, disorder-free mobility {mu0:.4f} cm2/Vs")
print(f"isolated-well ionization density K {K*Nt:.3e} cm^-3")
print(f"driven/linear-response mobility ratio {driven/linear:.7f}")
print("Two-ion cells, mobility relative to ion-free host:")
for L in (8, 6, 4):
    print(f" N {density[L]*Nt:.3e} cm^-3: full {full[L]:.3e}, "
          f"no tails {tailless[L]:.3e}, A {A[L]:.3f}")
    print(f"  full mobility {full[L]*mu0:.3e} cm2/Vs; nearest-ion distance "
          f"{np.sqrt(3)*L/2*spacing_nm:.2f} nm")
print(f"no-tail mobility / free-fraction estimate, lightest cell "
      f"{tailless[8]/free_estimate:.4f}")
print(f"free fraction at {test_density*Nt:.1e} cm^-3, isolated wells:")
print(f" partition sum {theta_sum:.4e}; law {theta_law:.4e}; "
      f"no filling limit {theta_unlimited:.4e}")
print(f"A used in estimated curve {A_used:.3f}")
print(f"minimum of that curve: formula {n_min*Nt:.3e}, "
      f"partition sum {10**found.x*Nt:.3e} cm^-3")
print(f"ion spacing N^(-1/3) at minimum {n_min**(-1/3)*spacing_nm:.2f} nm")
print("Estimated curve with two-ion A, too high for larger cells:")
for n in (1e-7, 1e-6, 1e-5, 1e-4, n_min, 1e-2, 3e-2):
    print(f" N {n*Nt:.2e} cm^-3: mu/mu0 {theta_curve(n):.3e}, "
          f"mu {theta_curve(n)*mu0:.3e} cm2/Vs")
print("Gaussian-host filling factor, without ions:")
for p in (1e-4, 1e-3, 1e-2, 3e-2):
    print(f" p {p*Nt:.1e} cm^-3: F {filling_factor(p):.3f}, "
          f"Fermi level {fermi_level(p)*kT:.4f} eV")
print(f"host gain from 1e-4 to 0.03 per site: network {network_gain:.3f}, "
      f"law {law_gain:.3f}")
print("Omitted effects, geometric means of 5 cells, units of clean mu0:")
for L in (6, 4):
    print(f" N {density[L]*Nt:.3e} cm^-3: random ions {random_ions[L]:.3e}, "
          f"site disorder {disordered[L]:.3e}")
print(f"three-ion cell, along a short side, at {3/96*Nt:.3e} cm^-3: mu/mu0 {three_ion:.3e}")
print(f" three-ion/two-ion mobility at equal density, short side only {three_ion/full[4]:.3f}")
print(f"field {field:.2f} MV/cm lowers isolated barrier, along the field only, by "
      f"{field_lowering:.4f} eV = {field_lowering/kT:.2f} kT")
print("checks complete")
```

Printed output:

```
spacing 1.0 nm; eps 3.5; T 300 K
site density 1.00e+21 cm^-3; attempt rate 1.0e+11 s^-1
kT 0.02585 eV; host disorder 0.075 eV = 2.901 kT
binding energy 0.4114 eV = 15.914 kT
Onsager radius 15.91 nm
ion-free, disorder-free mobility 0.0387 cm2/Vs
isolated-well ionization density K 2.043e+13 cm^-3
driven/linear-response mobility ratio 1.0000001
Two-ion cells, mobility relative to ion-free host:
 N 3.906e+18 cm^-3: full 2.173e-03, no tails 1.031e-05, A 2.135
  full mobility 8.405e-05 cm2/Vs; nearest-ion distance 6.93 nm
 N 9.259e+18 cm^-3: full 5.166e-03, no tails 4.266e-06, A 2.124
  full mobility 1.998e-04 cm2/Vs; nearest-ion distance 5.20 nm
 N 3.125e+19 cm^-3: full 3.998e-02, no tails 1.165e-06, A 2.083
  full mobility 1.547e-03 cm2/Vs; nearest-ion distance 3.46 nm
no-tail mobility / free-fraction estimate, lightest cell 0.9897
free fraction at 1.0e+17 cm^-3, isolated wells:
 partition sum 1.4180e-02; law 1.4192e-02; no filling limit 2.0428e-04
A used in estimated curve 2.135
minimum of that curve: formula 6.886e+17, partition sum 6.886e+17 cm^-3
ion spacing N^(-1/3) at minimum 11.32 nm
Estimated curve with two-ion A, too high for larger cells:
 N 1.00e+14 cm^-3: mu/mu0 3.839e-01, mu 1.485e-02 cm2/Vs
 N 1.00e+15 cm^-3: mu/mu0 1.557e-01, mu 6.021e-03 cm2/Vs
 N 1.00e+16 cm^-3: mu/mu0 6.309e-02, mu 2.440e-03 cm2/Vs
 N 1.00e+17 cm^-3: mu/mu0 3.096e-02, mu 1.197e-03 cm2/Vs
 N 6.89e+17 cm^-3: mu/mu0 2.412e-02, mu 9.329e-04 cm2/Vs
 N 1.00e+19 cm^-3: mu/mu0 5.401e-02, mu 2.089e-03 cm2/Vs
 N 3.00e+19 cm^-3: mu/mu0 1.492e-01, mu 5.771e-03 cm2/Vs
Gaussian-host filling factor, without ions:
 p 1.0e+17 cm^-3: F 1.080, Fermi level -0.3449 eV
 p 1.0e+18 cm^-3: F 1.311, Fermi level -0.2804 eV
 p 1.0e+19 cm^-3: F 2.204, Fermi level -0.2074 eV
 p 3.0e+19 cm^-3: F 3.568, Fermi level -0.1666 eV
host gain from 1e-4 to 0.03 per site: network 2.936, law 3.303
Omitted effects, geometric means of 5 cells, units of clean mu0:
 N 9.259e+18 cm^-3: random ions 9.114e-03, site disorder 5.722e-04
 N 3.125e+19 cm^-3: random ions 2.447e-02, site disorder 6.823e-03
three-ion cell, along a short side, at 3.125e+19 cm^-3: mu/mu0 5.542e-02
 three-ion/two-ion mobility at equal density, short side only 1.386
field 0.01 MV/cm lowers isolated barrier, along the field only, by 0.0406 eV = 1.57 kT
checks complete
```
